# Why common-centroid layout cancels linear oxide gradients but not random mismatch: verification in Python

```python
"""
Result under test: for two transistors A and B made of equal parallel units,
    V_A - V_B = b * [ g . sum(c r) + (1/2) sum(c r.H.r) ],
    b = q N W / eps_ox,
where r = unit centre, c = +1/n for units of A and -1/n for units of B,
g and H = gradient and second derivatives of oxide thickness, N = doping,
W = depletion depth. A common centroid makes sum(c r) = 0 only.
Independent dopants give the variance sum(c^2) * s^2 for any placement. In the
depletion approximation, at fixed surface potential and small drain voltage,
    s^2 = q^2 N W / (3 Cox^2 area)  for one unit.
SI units inside the program; lateral positions in micrometres.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

q, kB = const.e, const.k
eps_si, eps_ox = 11.7 * const.epsilon_0, 3.9 * const.epsilon_0
um = 1e-6

# Rough values for a 3.3 V analog process, and chosen layout dimensions
t0 = 7.5e-9                  # oxide thickness, m
doping = 2e23                # acceptors, m^-3
gap = 1.12                   # silicon band gap, eV
unit_width, unit_length = 50.0, 4.0   # um
pitch_x, pitch_y = 6.0, 55.0          # um
unit_area = unit_width * unit_length * um**2
supply = 3.3                 # V
rel_grad = 0.01 / 1e4        # relative thickness gradient, 1/um
rel_curv = rel_grad / 1e3    # relative second derivative, 1/um^2
cox = eps_ox / t0


def silicon(temperature):
    """Thermal voltage, intrinsic density, threshold surface potential, depth."""
    vt = kB * temperature / q
    ni = 1e16 * (temperature / 300)**1.5 * np.exp(
        -gap * q / (2 * kB) * (1 / temperature - 1 / 300))
    psi = 2 * vt * np.log(doping / ni)
    return vt, ni, psi, np.sqrt(2 * eps_si * psi / (q * doping))


def unit_sigma(depth):
    return q / cox * np.sqrt(doping * depth / (3 * unit_area))


vt, ni, psi_s, depth = silicon(300.0)
charge = q * doping * depth
slope = charge / eps_ox                     # dVT/dt, V/m
oxide_drop = slope * t0
flatband = -(gap / 2 + psi_s / 2)           # n+ silicon gate
threshold = flatband + psi_s + oxide_drop

# Depletion charge against the integral over Boltzmann carriers
def carrier_charge(psi):
    return q * (doping * (1 - np.exp(-psi / vt))
                + ni**2 / doping * (np.exp(psi / vt) - 1))

energy = quad(carrier_charge, 0, psi_s, epsabs=0, epsrel=1e-10, limit=200)[0]
charge_full = np.sqrt(2 * eps_si * energy)
assert abs(charge_full / charge - 1) < 1e-4


# At small drain voltage a local threshold shift acts through its area average:
# resistor network
def sheet_conductance(g):
    ny, nx = g.shape
    matrix, source = np.zeros((nx * ny, nx * ny)), np.zeros(nx * ny)
    for j in range(ny):
        for i in range(nx):
            here = j * nx + i
            for dj, di in ((0, 1), (1, 0)):
                if j + dj < ny and i + di < nx:
                    there = (j + dj) * nx + i + di
                    a, b = g[j, i], g[j + dj, i + di]
                    link = 2 * a * b / (a + b)
                    matrix[here, here] += link
                    matrix[there, there] += link
                    matrix[here, there] -= link
                    matrix[there, here] -= link
            if i == 0:
                matrix[here, here] += 2 * g[j, i]
                source[here] += 2 * g[j, i]
            if i == nx - 1:
                matrix[here, here] += 2 * g[j, i]
    potential = np.linalg.solve(matrix, source).reshape(ny, nx)
    return np.sum(2 * g[:, 0] * (1 - potential[:, 0]))


overdrive, local_shift = 0.5, 1e-4
uniform = np.full((6, 8), overdrive)
g_uniform = sheet_conductance(uniform)
for cell in ((0, 0), (3, 4), (5, 7)):
    changed = uniform.copy()
    changed[cell] -= local_shift
    seen = overdrive * (1 - sheet_conductance(changed) / g_uniform)
    assert abs(seen / (local_shift / uniform.size) - 1) < 2e-3


# Layouts: unit centres and coefficients
def layout(rows):
    ny, nx = len(rows), len(rows[0])
    centres, coeff = [], []
    for j, row in enumerate(rows):
        for i, name in enumerate(row):
            centres.append(((i - (nx - 1) / 2) * pitch_x,
                            ((ny - 1) / 2 - j) * pitch_y))
            coeff.append((1 if name == "A" else -1) * 2 / (nx * ny))
    return np.array(centres), np.array(coeff)


layouts = {"AABB": layout(["AABB"]), "ABBA": layout(["ABBA"]),
           "quad": layout(["AB", "BA"]), "row8": layout(["ABBABAAB"])}
nodes, gauss = np.polynomial.legendre.leggauss(4)


def area_mismatch(name, field, place=(0.0, 0.0)):
    """A minus B of a field, integrated over the real unit rectangles."""
    total = 0.0
    for (x, y), c in zip(*layouts[name]):
        xs = place[0] + x + nodes * unit_length / 2
        ys = place[1] + y + nodes * unit_width / 2
        total += c * np.einsum("i,j,ij->", gauss, gauss,
                               field(xs[:, None], ys[None, :])) / 4
    return total


# General moment formula, away from the origin of the thickness map
grad = np.array([2e-5, -3e-5])
hess = np.array([[4e-8, 3e-8], [3e-8, -5e-8]])
place = np.array([300.0, -200.0])

def thickness_map(x, y):
    return (grad[0] * x + grad[1] * y + hess[0, 0] * x * x / 2
            + hess[0, 1] * x * y + hess[1, 1] * y * y / 2)

for name, (r, c) in layouts.items():
    predicted = (grad + hess @ place) @ (c @ r)
    predicted += 0.5 * np.einsum("k,ki,ij,kj->", c, r, hess, r)
    assert abs(area_mismatch(name, thickness_map, place) - predicted) < 1e-13

# Closed results for the separate terms of the example
fields = {"x": lambda x, y: rel_grad * x + 0 * y,
          "y": lambda x, y: rel_grad * y + 0 * x,
          "xx": lambda x, y: rel_curv * x * x / 2 + 0 * y,
          "yy": lambda x, y: rel_curv * y * y / 2 + 0 * x,
          "xy": lambda x, y: rel_curv * x * y}
offset = {(n, f): oxide_drop * area_mismatch(n, fields[f])
          for n in layouts for f in fields}
closed = {("AABB", "x"): -2 * pitch_x * rel_grad,
          ("ABBA", "xx"): pitch_x**2 * rel_curv,
          ("quad", "xy"): -pitch_x * pitch_y * rel_curv / 2}
for key, value in offset.items():
    assert abs(value - oxide_drop * closed.get(key, 0.0)) < 1e-15

# Random dopants: sample profiles, re-solve each depletion edge
rng = np.random.default_rng(7)
trials, slices = 20000, 60
edges = np.linspace(0, 1.1 * depth, slices + 1)
step = edges[1]
sample = rng.poisson(doping * step * unit_area, (4 * trials, slices))
sample = sample / (step * unit_area)
moment = np.cumsum(sample * (edges[1:]**2 - edges[:-1]**2) / 2, axis=1)
target = eps_si * psi_s / q
assert np.all(moment[:, -1] > target)
last = np.argmax(moment >= target, axis=1)
rows = np.arange(4 * trials)
n_last, left = sample[rows, last], edges[last]
before = moment[rows, last] - n_last * (edges[last + 1]**2 - left**2) / 2
edge = np.sqrt(left**2 + 2 * (target - before) / n_last)
sheet = np.cumsum(sample, axis=1)[rows, last] * step - n_last * step
sheet += n_last * (edge - left)
unit_vt = (q * sheet / cox).reshape(trials, 4)
sigma_unit = unit_sigma(depth)
sigma_pair = sigma_unit * np.sqrt(np.sum(layouts["ABBA"][1]**2))
sampled = {n: np.std(unit_vt @ layouts[n][1]) for n in ("AABB", "ABBA")}
assert abs(np.std(unit_vt) / sigma_unit - 1) < 0.02
for value in sampled.values():      # sampling error of a deviation: 0.5 %
    assert abs(value / sigma_pair - 1) < 0.025


# Smoothly correlated disorder (Gaussian covariance): cancellation returns when
# the correlation length is much longer than the pitch
def correlated_sigma(name, length):
    r, c = layouts[name]
    distance = r[:, None, 0] - r[None, :, 0]
    return np.sqrt(c @ np.exp(-distance**2 / (2 * length**2)) @ c)

long_range, short_range = 10 * pitch_x, 0.1 * pitch_x
corr = {(n, s): correlated_sigma(n, s) for n in ("AABB", "ABBA")
        for s in (long_range, short_range)}
ratio = pitch_x / long_range
assert abs(corr["AABB", long_range] / (2 * ratio) - 1) < 0.03
assert abs(corr["ABBA", long_range] / (np.sqrt(3) * ratio**2) - 1) < 0.03
for n in ("AABB", "ABBA"):
    assert abs(corr[n, short_range] - 1) < 1e-6


# Second-order residue of real parallel currents with Cox proportional to 1/t
def extrapolated_threshold(thicknesses, drain=0.05):
    def current(gate):
        vth = flatband + psi_s + slope * thicknesses
        return np.sum(eps_ox / thicknesses * (gate - vth - drain / 2) * drain)
    low, high = current(1.5), current(2.5)
    return 1.5 - low / (high - low) - drain / 2

steep = 0.01 / pitch_x
r, c = layouts["ABBA"]
t_units = t0 * (1 + steep * r[:, 0])
residue = (extrapolated_threshold(t_units[c > 0])
           - extrapolated_threshold(t_units[c < 0]))
assert abs(residue / (-2 * oxide_drop * (steep * pitch_x)**2) - 1) < 1e-6
current_residue = -2 * oxide_drop * (rel_grad * pitch_x)**2

# Saturation: where along the channel a linear threshold slope is felt, with
# diffusion and the growth of depletion charge along the channel neglected
rise = 1e-3                                  # V over a channel of length 1
def length_error(j):
    return quad(lambda u: u / (j + rise * u), 0, overdrive)[0] - 1
j_sat = brentq(length_error, 0.05, 0.3, xtol=1e-14)
felt_at = (overdrive - np.sqrt(2 * j_sat)) / rise
assert abs(felt_at - 2 / 3) < 0.005
orientation = 2 * (felt_at - 0.5) * unit_length * rel_grad * oxide_drop

# Sizes of other neglected effects
fixed = 5e14                                 # oxide charges, m^-2, rough
fixed_slope = q * fixed / charge
fixed_sigma = np.sqrt(1 + fixed / (doping * depth / 3)) - 1
gate_doping = 5e25                           # m^-3, rough
# The depletion approximation fails for so small a band bending: with carrier
# screening the gate drop is four to five times larger
gate_drop = charge**2 / (2 * eps_si * q * gate_doping)
# Another fixed surface potential as threshold definition; this doesn't give the
# slope of the extrapolated threshold, which lies below b
higher_psi = np.sqrt(1 + 4 * vt / psi_s) - 1
hot_depth = silicon(358.15)[3]
field_ox = (supply - flatband - psi_s) / t0
barrier, mass = 3.1 * q, 0.42 * const.m_e    # rough tunnelling parameters
tunnel = (q**3 * const.m_e * field_ox**2
          / (8 * np.pi * const.h * barrier * mass)
          * np.exp(-4 * np.sqrt(2 * mass) * barrier**1.5
                   / (3 * q * const.hbar * field_ox)))
linear = abs(offset["AABB", "x"])
growth = np.sqrt(sigma_pair / linear)

def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())

show("oxide thickness", t0 * 1e9, "nm")
show("channel doping", doping * 1e-6, "cm^-3")
show("unit width", unit_width, "um")
show("unit length", unit_length, "um")
show("pitch along x", pitch_x, "um")
show("pitch along y (quad)", pitch_y, "um")
show("area of one device (two units)", 2 * unit_area / um**2, "um^2")
show("relative thickness gradient", rel_grad * 1e6, "%/cm".replace("%", "ppm").replace("cm", "um"))
show("relative second derivative", rel_curv * 1e6, "ppm/um^2")
show("surface potential at threshold", psi_s, "V")
show("depletion depth", depth * 1e9, "nm")
show("depletion charge", charge * 100, "uC/cm^2")
show("carrier-integral / depletion charge", charge_full / charge, "", 7)
show("oxide drop at threshold", oxide_drop, "V")
show("flat-band voltage", flatband, "V")
show("threshold voltage", threshold, "V")
show("threshold slope b", slope * 1e-6, "mV/nm")
show("AABB, linear x", offset["AABB", "x"] * 1e6, "uV")
show("ABBA, linear x, absolute below", max(abs(offset["ABBA", "x"]), 1e-15) * 1e6, "uV", 1)
show("ABBA, xx term", offset["ABBA", "xx"] * 1e6, "uV")
show("quad, xy term", offset["quad", "xy"] * 1e6, "uV")
show("random deviation, one unit", sigma_unit * 1e6, "uV")
show("random deviation, A minus B", sigma_pair * 1e6, "uV")
show("sampled deviation, AABB", sampled["AABB"] * 1e6, "uV")
show("sampled deviation, ABBA", sampled["ABBA"] * 1e6, "uV")
show("random deviation / AABB linear offset", sigma_pair / linear)
show("lateral growth factor for equality", growth)
show("corr. length 10 pitches, AABB dev/sigma", corr["AABB", long_range])
show("corr. length 10 pitches, ABBA dev/sigma", corr["ABBA", long_range])
show("corr. length 0.1 pitch, AABB dev/sigma", corr["AABB", short_range])
show("corr. length 0.1 pitch, ABBA dev/sigma", corr["ABBA", short_range])
show("ABBA residue from current weighting", current_residue * 1e6, "uV")
show("saturation sensitivity centroid / L", felt_at)
show("offset if A and B face opposite ways", orientation * 1e6, "uV")
show("assumed fixed oxide charge", fixed * 1e-4, "cm^-2")
show("fixed charge: change of slope b", -100 * fixed_slope, "%", 3)
show("fixed charge: rise of random deviation", 100 * fixed_sigma, "%", 3)
show("assumed gate doping", gate_doping * 1e-6, "cm^-3")
show("gate drop in depletion approximation (far too low)", gate_drop * 1e3, "mV", 3)
show("slope change, threshold defined at surface potential 4kT/q higher", 100 * higher_psi, "%", 3)
show("slope change at 85 C, band gap held fixed", 100 * (hot_depth / depth - 1), "%", 3)
show("random deviation change at 85 C, band gap held fixed",
     100 * (unit_sigma(hot_depth) / sigma_unit - 1), "%", 3)
show("oxide field at 3.3 V gate, upper estimate", field_ox * 1e-8, "MV/cm", 3)
show("tunnel current density at 3.3 V, from this field", tunnel * 1e-4, "A/cm^2", 2)
print("tests ok")
```

Running it gives:

```
oxide thickness: 7.5 nm
channel doping: 2e+17 cm^-3
unit width: 50 um
unit length: 4 um
pitch along x: 6 um
pitch along y (quad): 55 um
area of one device (two units): 400 um^2
relative thickness gradient: 1 ppm/um
relative second derivative: 0.001 ppm/um^2
surface potential at threshold: 0.8692 V
depletion depth: 74.97 nm
depletion charge: 0.2402 uC/cm^2
carrier-integral / depletion charge: 1
oxide drop at threshold: 0.5217 V
flat-band voltage: -0.9946 V
threshold voltage: 0.3964 V
threshold slope b: 69.57 mV/nm
AABB, linear x: -6.261 uV
ABBA, linear x, absolute below: 1e-09 uV
ABBA, xx term: 0.01878 uV
quad, xy term: -0.08609 uV
random deviation, one unit: 174 uV
random deviation, A minus B: 174 uV
sampled deviation, AABB: 173.7 uV
sampled deviation, ABBA: 174.1 uV
random deviation / AABB linear offset: 27.78
lateral growth factor for equality: 5.271
corr. length 10 pitches, AABB dev/sigma: 0.1983
corr. length 10 pitches, ABBA dev/sigma: 0.01714
corr. length 0.1 pitch, AABB dev/sigma: 1
corr. length 0.1 pitch, ABBA dev/sigma: 1
ABBA residue from current weighting: -3.757e-05 uV
saturation sensitivity centroid / L: 0.6669
offset if A and B face opposite ways: 0.6966 uV
assumed fixed oxide charge: 5e+10 cm^-2
fixed charge: change of slope b: -3.33 %
fixed charge: rise of random deviation: 4.88 %
assumed gate doping: 5e+19 cm^-3
gate drop in depletion approximation (far too low): 3.48 mV
slope change, threshold defined at surface potential 4kT/q higher: 5.78 %
slope change at 85 C, band gap held fixed: -3.81 %
random deviation change at 85 C, band gap held fixed: -1.92 %
oxide field at 3.3 V gate, upper estimate: 4.57 MV/cm
tunnel current density at 3.3 V, from this field: 2.6e-16 A/cm^2
tests ok
```
